# Becke weight derivatives and the net force from a frozen grid: a program that tests the result

```python
"""Result under test: the gradient of an integral on a Becke fuzzy-cell grid
needs point motion AND weight derivatives.
Frozen grid (both omitted): net force and inconsistency, vanishing with the grid.
Only weight derivatives omitted: no net force, but an error that never vanishes.
Symbols: w_A Becke weight of centre A; mu=(r_A-r_B)/R_AB; omega bare quadrature
weight; c orbital coefficients; f local exchange energy density.
Model: two electrons, three point charges, closed-shell Kohn-Sham with local
exchange only. Hartree atomic units."""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf
from pyscf import gto

CHARGES = np.array([1.2, 1.0, 0.8])
SIZES = np.array([1.0, 1.25, 1.5])
CENTERS = np.array([[0.0, 0.0, 0.0], [1.6, 0.4, 0.2], [0.3, 1.5, -0.6]])
EXPONENTS = np.array([0.25, 1.0, 4.0])
ALPHA = np.tile(EXPONENTS, 3)
CX = 0.75 * (3 / np.pi) ** (1 / 3)
STEP = 2e-3


def five_point(function, h=STEP):
    return (8 * (function(h) - function(-h))
            - (function(2 * h) - function(-2 * h))) / (12 * h)


def nuclear_differences(function, centers):
    result = np.zeros_like(centers)
    for a in range(len(centers)):
        for k in range(3):
            unit = np.zeros_like(centers)
            unit[a, k] = 1.0
            result[a, k] = five_point(lambda t: function(centers + t * unit))
    return result


def becke(points, centers, sizes):
    """Weights w[A,i] and derivatives dw[A,C,i,k] at fixed points."""
    m, npts = len(centers), len(points)
    diff = points[None] - centers[:, None]
    dist = np.linalg.norm(diff, axis=2)
    unit = diff / np.maximum(dist, 1e-300)[..., None]
    s = np.ones((m, m, npts))
    ds = np.zeros((m, m, npts))
    mu = np.zeros((m, m, npts))
    for a in range(m):
        for b in range(m):
            if a == b:
                continue
            sep = np.linalg.norm(centers[a] - centers[b])
            u = (sizes[a] - sizes[b]) / (sizes[a] + sizes[b])
            shift = np.clip(u / (u * u - 1), -0.5, 0.5)
            x = (dist[a] - dist[b]) / sep
            nu = x + shift * (1 - x * x)
            p1 = (3 * nu - nu**3) / 2
            p2 = (3 * p1 - p1**3) / 2
            p3 = (3 * p2 - p2**3) / 2
            mu[a, b] = x
            s[a, b] = (1 - p3) / 2
            ds[a, b] = (-27 / 16 * (1 - p2**2) * (1 - p1**2)
                        * (1 - nu**2) * (1 - 2 * shift * x))
    cell = s.prod(axis=1)
    dcell = np.zeros((m, m, npts, 3))
    for a in range(m):
        for b in range(m):
            if a == b:
                continue
            vec = centers[a] - centers[b]
            sep = np.linalg.norm(vec)
            others = np.ones(npts)
            for d in range(m):
                if d != a and d != b:
                    others = others * s[a, d]
            factor = (others * ds[a, b] / sep)[:, None]
            along = mu[a, b][:, None] * vec / sep
            dcell[a, a] -= factor * (unit[a] + along)
            dcell[a, b] += factor * (unit[b] + along)
    total = cell.sum(axis=0)
    w = cell / total
    dw = (dcell - w[:, None, :, None] * dcell.sum(axis=0)[None])
    return w, dw / total[None, None, :, None]


def atomic_grid(nr, nt):
    """Chebyshev radial rule times Gauss-Legendre and uniform azimuth rule."""
    theta = np.arange(1, nr + 1) * np.pi / (nr + 1)
    x = np.cos(theta)
    r = (1 + x) / (1 - x)
    wr = np.pi / (nr + 1) * np.sin(theta) * r**2 * 2 / (1 - x) ** 2
    z, wz = np.polynomial.legendre.leggauss(nt)
    az = (np.arange(2 * nt) + 0.5) * np.pi / nt
    rho = np.sqrt(1 - z**2)
    direction = np.stack([np.outer(rho, np.cos(az)), np.outer(rho, np.sin(az)),
                          np.outer(z, np.ones(2 * nt))], axis=-1).reshape(-1, 3)
    wa = np.repeat(wz * np.pi / nt, 2 * nt)
    return (r[:, None, None] * direction).reshape(-1, 3), np.outer(wr, wa).ravel()


def molecular_grid(centers, local):
    offsets, omega = local
    points, weights = [], []
    for a in range(len(centers)):
        block = centers[a] + offsets
        points.append(block)
        weights.append(omega * becke(block, centers, SIZES)[0][a])
    return np.concatenate(points), np.concatenate(weights)


def basis(points, centers):
    d2 = np.stack([((points - c) ** 2).sum(axis=1) for c in centers])
    d2 = np.repeat(d2, len(EXPONENTS), axis=0)
    return (2 * ALPHA / np.pi)[:, None] ** 0.75 * np.exp(-ALPHA[:, None] * d2)


def coulomb(rho, distance):
    d = np.maximum(distance, 1e-7)
    return erf(np.sqrt(rho) * d) / d


def integrals(centers):
    pos = np.repeat(centers, len(EXPONENTS), axis=0)
    p = ALPHA[:, None] + ALPHA
    red = ALPHA[:, None] * ALPHA / p
    d2 = ((pos[:, None] - pos[None]) ** 2).sum(axis=2)
    S = (2 * np.sqrt(red / p)) ** 1.5 * np.exp(-red * d2)
    T = red * (3 - 2 * red * d2) * S
    weighted = ALPHA[:, None] * pos
    mid = (weighted[:, None] + weighted[None]) / p[..., None]
    V = np.zeros_like(S)
    for charge, center in zip(CHARGES, centers):
        V -= charge * S * coulomb(p, np.linalg.norm(mid - center, axis=2))
    pf, mf, sf = p.ravel(), mid.reshape(-1, 3), S.ravel()
    rho = pf[:, None] * pf / (pf[:, None] + pf)
    G = np.outer(sf, sf) * coulomb(
        rho, np.linalg.norm(mf[:, None] - mf[None], axis=2))
    vnn = sum(CHARGES[a] * CHARGES[b] / np.linalg.norm(centers[a] - centers[b])
              for a in range(3) for b in range(a))
    return S, T, V, G, vnn


def exchange(phi, weights, c):
    return -CX * weights @ np.cbrt(2 * (c @ phi) ** 2) ** 4


def solve(centers, local):
    """Self-consistent energy, orbital, eigenvalue and electron count."""
    S, T, V, G, vnn = integrals(centers)
    h = T + V
    points, weights = molecular_grid(centers, local)
    phi = basis(points, centers)
    F = h.copy()
    for _ in range(400):
        c = eigh(F, S)[1][:, 0]
        D = 2 * np.outer(c, c)
        J = (G @ D.ravel()).reshape(S.shape)
        density = 2 * (c @ phi) ** 2
        vx = -4 / 3 * CX * np.cbrt(density)
        new = h + J + (phi * (weights * vx)) @ phi.T
        eps = c @ new @ c
        if np.linalg.norm(new @ c - eps * (S @ c)) < 1e-10:
            break
        F = F + 0.6 * (new - F)
    else:
        raise RuntimeError("self-consistency not reached")
    energy = (2 * c @ h @ c + 0.5 * np.sum(D * J) + vnn
              + exchange(phi, weights, c))
    return energy, c, eps, weights @ density


def analytic_lagrangian(centers, c, eps):
    """All terms without quadrature, at fixed coefficients and eigenvalue."""
    S, T, V, G, vnn = integrals(centers)
    D = 2 * np.outer(c, c).ravel()
    return (2 * c @ (T + V) @ c + 0.5 * D @ G @ D + vnn
            - 2 * eps * (c @ S @ c - 1))


def grid_terms(centers, c, local):
    """Density, point-motion and weight terms; also integral of f grad w_C."""
    offsets, omega = local
    density_term, motion, weight_term, boundary = np.zeros((4, 3, 3))
    for a in range(3):
        points = centers[a] + offsets
        w, dw = becke(points, centers, SIZES)
        phi = basis(points, centers)
        psi = c @ phi
        root = np.cbrt(2 * psi**2)
        f = -CX * root**4
        parts = ((c * ALPHA)[:, None] * phi).reshape(3, len(EXPONENTS), -1)
        gpsi = -2 * parts.sum(axis=1)[..., None] * (
            points[None] - centers[:, None])
        df = -(-4 / 3 * CX * root * 4 * psi)[None, :, None] * gpsi
        q = omega * w[a]
        density_term += np.einsum('i,cik->ck', q, df)
        motion[a] -= q @ df.sum(axis=0)
        weight_term += np.einsum('i,cik->ck', omega * f, dw[a])
        weight_term[a] -= (omega * f) @ dw[a].sum(axis=0)
        boundary -= np.einsum('i,cik->ck', q * f, dw.sum(axis=1))
    return density_term, motion, weight_term, boundary


# Switching polynomial: uniqueness, slope and order of contact
x, a1, a3 = sp.symbols('x a1 a3')
trial = a1 * x + a3 * x**3
sol = sp.solve([trial.subs(x, 1) - 1, sp.diff(trial, x).subs(x, 1)], [a1, a3])
step_poly = trial.subs(sol)
q1 = step_poly
q2 = sp.expand(step_poly.subs(x, q1))
q3 = sp.expand(step_poly.subs(x, q2))
assert sp.expand(sp.diff(q3, x) - sp.Rational(27, 8)
                 * (1 - q2**2) * (1 - q1**2) * (1 - x**2)) == 0
tail = sp.Poly(sp.expand((1 - q3).subs(x, 1 - x) / 2), x)
tail_power = min(mon[0] for mon in tail.monoms())
tail_coefficient = tail.coeff_monomial(x**tail_power)
assert tail_power == 8
assert tail_coefficient == sp.Rational(3, 2) ** 7 / 2

# Position of the boundary between two cells of unequal size
pair = np.array([[0.0, 0.0, 0.0], [2.0, 0.0, 0.0]])
pair_sizes = SIZES[[0, 2]]
crossing = brentq(lambda t: becke(np.array([[t, 0.0, 0.0]]), pair,
                                  pair_sizes)[0][0, 0] - 0.5, 0.1, 1.9)
boundary_ratio = crossing / (2 - crossing)
assert abs(boundary_ratio - pair_sizes[0] / pair_sizes[1]) < 1e-9

# Weight derivatives against displaced nuclei and displaced points
rng = np.random.default_rng(4)
probe = rng.uniform(-1.5, 2.5, (200, 3))
_, probe_dw = becke(probe, CENTERS, SIZES)
weight_error = 0.0
for k in range(3):
    for nucleus in range(3):
        move = np.zeros((3, 3))
        move[nucleus, k] = 1.0
        numeric = five_point(
            lambda t: becke(probe, CENTERS + t * move, SIZES)[0], 1e-3)
        weight_error = max(weight_error,
                           np.abs(numeric - probe_dw[:, nucleus, :, k]).max())
    numeric = five_point(
        lambda t: becke(probe + t * np.eye(3)[k], CENTERS, SIZES)[0], 1e-3)
    weight_error = max(weight_error,
                       np.abs(numeric + probe_dw[..., k].sum(axis=1)).max())
assert weight_error < 1e-7

# Gaussian integrals against an independent integral library
mol = gto.M(atom=[['H', tuple(r)] for r in CENTERS], unit='Bohr', charge=1,
            basis={'H': [[0, [float(e), 1.0]] for e in EXPONENTS]}, verbose=0)
S0, T0, V0, G0, _ = integrals(CENTERS)
library_levels = eigh(mol.intor('int1e_kin'), mol.intor('int1e_ovlp'))[0]
assert np.allclose(eigh(T0, S0)[0], library_levels, atol=1e-8)
attraction = 0.0
for charge, center in zip(CHARGES, CENTERS):
    with mol.with_rinv_origin(center):
        attraction -= charge * mol.intor('int1e_rinv').sum()
assert abs(V0.sum() - attraction) < 1e-8
assert abs(G0.sum() - mol.intor('int2e').sum()) < 1e-7

# Gradients on three grids
grid_sizes = [(20, 6), (30, 12), (60, 28)]
records = []
for nr, nt in grid_sizes:
    local = atomic_grid(nr, nt)
    energy, c, eps, electrons = solve(CENTERS, local)
    analytic = nuclear_differences(
        lambda R: analytic_lagrangian(R, c, eps), CENTERS)
    dens, motion, weight, boundary = grid_terms(CENTERS, c, local)
    frozen = analytic + dens
    moved = frozen + motion
    complete = moved + weight
    records.append(dict(
        local=local, energy=energy, c=c, electrons=electrons, dens=dens,
        frozen=frozen, moved=moved, complete=complete, weight=weight,
        boundary=boundary, net=-frozen.sum(axis=0),
        torque=-np.cross(CENTERS, complete).sum(axis=0),
        frozen_error=np.abs(frozen - complete).max(),
        moved_error=np.abs(moved - complete).max()))
coarse, fine = records[0], records[-1]

# Complete gradient against reconverged energies
numeric_gradient = nuclear_differences(
    lambda R: solve(R, coarse['local'])[0], CENTERS)
consistency = np.abs(coarse['complete'] - numeric_gradient).max()
assert consistency < 1e-7
assert np.abs(coarse['frozen'] - numeric_gradient).max() > 1e-5
assert np.abs(coarse['moved'] - numeric_gradient).max() > 1e-2
assert np.abs(coarse['complete'].sum(axis=0)).max() < 1e-8
assert np.abs(coarse['moved'].sum(axis=0)).max() < 1e-8
assert np.linalg.norm(coarse['net']) > 1e-5

# Frozen-grid sum is the response to sliding the density over a fixed grid
points, weights = molecular_grid(CENTERS, coarse['local'])
sliding = np.array([five_point(lambda t: exchange(
    basis(points, CENTERS + t * np.eye(3)[k]), weights, coarse['c']))
    for k in range(3)])
assert np.abs(sliding - coarse['dens'].sum(axis=0)).max() < 1e-7
assert np.abs(sliding + coarse['net']).max() < 1e-7

# Rigid translation and rotation
translated = solve(CENTERS + np.array([1.0, 0.0, 0.0]), coarse['local'])[0]
translation_change = translated - coarse['energy']
assert abs(translation_change) < 1e-10


def rotated_energy(angle):
    co, si = np.cos(angle), np.sin(angle)
    rotation = np.array([[1, 0, 0], [0, co, -si], [0, si, co]])
    return solve(CENTERS @ rotation.T, coarse['local'])[0]


rotation_slope = five_point(rotated_energy)
assert abs(rotation_slope + coarse['torque'][0]) < 1e-7

# Behaviour as the grid is refined
assert abs(fine['electrons'] - 2) < 1e-5
assert np.linalg.norm(fine['net']) < np.linalg.norm(coarse['net']) / 10
assert fine['frozen_error'] < coarse['frozen_error'] / 10
assert np.linalg.norm(fine['torque']) < np.linalg.norm(coarse['torque']) / 10
assert fine['moved_error'] > 1e-2
boundary_error = np.abs(fine['weight'] - fine['boundary']).max()
assert boundary_error < 1e-3


def show(label, vector, digits=7):
    print(label, ' '.join(f'{v:.{digits}f}' for v in vector))


print('All values in Hartree atomic units unless stated')
show('charges (e):', CHARGES, 2)
show('cell sizes (bohr):', SIZES, 2)
show('Gaussian exponents on each centre (bohr^-2):', EXPONENTS, 2)
for a in range(3):
    show(f'position of centre {a + 1} (bohr):', CENTERS[a], 2)
print('switching polynomial p(x):', step_poly)
print('tail of s: power', tail_power, 'coefficient', tail_coefficient)
print(f'cell boundary r_A/r_B for sizes 1st and 3rd: {boundary_ratio:.6f}')
sample = np.array([[0.8, 0.5, 0.0]])
sample_w, sample_dw = becke(sample, CENTERS, SIZES)
show('sample point (bohr):', sample[0], 2)
show('weights w1 w2 w3 there:', sample_w[:, 0], 6)
for a in range(3):
    show(f'dw1/dR{a + 1} at fixed point (1/bohr):', sample_dw[0, a, 0], 6)
show('grad_r w1 (1/bohr):', -sample_dw[0, :, 0].sum(axis=0), 6)
print(f'largest weight-derivative test error (1/bohr): {weight_error:.1e}')
print('Coarse-grid gradients, x y z (hartree/bohr)')
for a in range(3):
    show(f'centre {a + 1} energy differences:', numeric_gradient[a])
    show(f'centre {a + 1} complete gradient:', coarse['complete'][a])
    show(f'centre {a + 1} frozen grid:', coarse['frozen'][a])
    show(f'centre {a + 1} points moved, no dw:', coarse['moved'][a])
print(f'complete minus differences, largest (hartree/bohr): {consistency:.1e}')
show('frozen-grid net force x y z (hartree/bohr):', coarse['net'])
hartree_ev = physical_constants['Hartree energy in eV'][0]
bohr_angstrom = physical_constants['Bohr radius'][0] * 1e10
net_ev = np.linalg.norm(coarse['net']) * hartree_ev / bohr_angstrom
print(f'frozen-grid net force, size (eV/angstrom): {net_ev:.5f}')
print(f'energy change, 1 bohr shift in x (hartree): {translation_change:.1e}')
print(f'change predicted by frozen grid (hartree): {-coarse["net"][0]:.7f}')
print(f'dE/dangle about x, coarse (hartree/rad): {rotation_slope:.3e}')
for (nr, nt), rec in zip(grid_sizes, records):
    print(f'Grid: {nr} radial x {2 * nt * nt} angular points per centre')
    print(f'  energy (hartree): {rec["energy"]:.8f};'
          f' electron-count error: {rec["electrons"] - 2:.2e}')
    print(f'  frozen grid: net force {np.linalg.norm(rec["net"]):.2e},'
          f' largest error {rec["frozen_error"]:.2e} (hartree/bohr)')
    print(f'  points moved, no dw: largest error {rec["moved_error"]:.6f}'
          f' (hartree/bohr); complete-gradient torque'
          f' {np.linalg.norm(rec["torque"]):.2e} (hartree/rad)')
for a in range(3):
    show(f'fine grid, omitted weight term {a + 1} (hartree/bohr):',
         fine['weight'][a], 6)
    show(f'fine grid, integral f grad w{a + 1} (hartree/bohr):',
         fine['boundary'][a], 6)
print('all tests passed')
```

Running it gives:

```
All values in Hartree atomic units unless stated
charges (e): 1.20 1.00 0.80
cell sizes (bohr): 1.00 1.25 1.50
Gaussian exponents on each centre (bohr^-2): 0.25 1.00 4.00
position of centre 1 (bohr): 0.00 0.00 0.00
position of centre 2 (bohr): 1.60 0.40 0.20
position of centre 3 (bohr): 0.30 1.50 -0.60
switching polynomial p(x): -x**3/2 + 3*x/2
tail of s: power 8 coefficient 2187/256
cell boundary r_A/r_B for sizes 1st and 3rd: 0.666667
sample point (bohr): 0.80 0.50 0.00
weights w1 w2 w3 there: 0.135149 0.699741 0.165110
dw1/dR1 at fixed point (1/bohr): 0.661513 0.474752 -0.026527
dw1/dR2 at fixed point (1/bohr): 0.547965 -0.060523 0.135050
dw1/dR3 at fixed point (1/bohr): -0.125493 0.165652 -0.111254
grad_r w1 (1/bohr): -1.083985 -0.579881 0.002732
largest weight-derivative test error (1/bohr): 7.3e-11
Coarse-grid gradients, x y z (hartree/bohr)
centre 1 energy differences: -0.0113215 0.0179760 -0.0117843
centre 1 complete gradient: -0.0113215 0.0179760 -0.0117843
centre 1 frozen grid: -0.0133930 0.0167461 -0.0105243
centre 1 points moved, no dw: -0.1477689 -0.1296680 0.0231446
centre 2 energy differences: 0.0092212 0.0122140 -0.0023732
centre 2 complete gradient: 0.0092212 0.0122140 -0.0023732
centre 2 frozen grid: 0.0083782 0.0117148 -0.0033635
centre 2 points moved, no dw: 0.1814111 -0.0161202 0.0503848
centre 3 energy differences: 0.0021003 -0.0301900 0.0141575
centre 3 complete gradient: 0.0021003 -0.0301900 0.0141575
centre 3 frozen grid: 0.0045628 -0.0288809 0.0140214
centre 3 points moved, no dw: -0.0336422 0.1457881 -0.0735294
complete minus differences, largest (hartree/bohr): 3.3e-11
frozen-grid net force x y z (hartree/bohr): 0.0004521 0.0004199 -0.0001336
frozen-grid net force, size (eV/angstrom): 0.03246
energy change, 1 bohr shift in x (hartree): 6.7e-16
change predicted by frozen grid (hartree): -0.0004521
dE/dangle about x, coarse (hartree/rad): -2.698e-04
Grid: 20 radial x 72 angular points per centre
  energy (hartree): -1.24711686; electron-count error: 1.05e-03
  frozen grid: net force 6.31e-04, largest error 2.46e-03 (hartree/bohr)
  points moved, no dw: largest error 0.175978 (hartree/bohr); complete-gradient torque 3.66e-03 (hartree/rad)
Grid: 30 radial x 288 angular points per centre
  energy (hartree): -1.24662456; electron-count error: -7.67e-06
  frozen grid: net force 1.89e-05, largest error 1.18e-04 (hartree/bohr)
  points moved, no dw: largest error 0.174213 (hartree/bohr); complete-gradient torque 1.66e-04 (hartree/rad)
Grid: 60 radial x 1568 angular points per centre
  energy (hartree): -1.24662995; electron-count error: -1.47e-08
  frozen grid: net force 3.88e-09, largest error 1.42e-07 (hartree/bohr)
  points moved, no dw: largest error 0.174285 (hartree/bohr); complete-gradient torque 5.77e-09 (hartree/rad)
fine grid, omitted weight term 1 (hartree/bohr): 0.134290 0.146293 -0.033641
fine grid, integral f grad w1 (hartree/bohr): 0.134290 0.146293 -0.033642
fine grid, omitted weight term 2 (hartree/bohr): -0.173112 0.027991 -0.053523
fine grid, integral f grad w2 (hartree/bohr): -0.173112 0.027991 -0.053523
fine grid, omitted weight term 3 (hartree/bohr): 0.038822 -0.174285 0.087164
fine grid, integral f grad w3 (hartree/bohr): 0.038822 -0.174285 0.087164
all tests passed
```
